# Excitonic shift current from bound-state absorption and electron-hole displacement: verification in Python

```python
"""Excitonic shift current of a two-band chain with electron-hole attraction.

Result under test: the photoexcitation current of a wire of length L is
    I = -(e/L) sum_S rate_S * R_S,
    rate_S = (2 gamma/hbar) |psi_S|^2,  psi_S = d_S F/(E_S - hbar w - i gamma),
    R_S = Re[(r psi)_S / psi_S],
which becomes R_S = <S|r|S> for an isolated bound exciton.
r = electron position minus hole position, d_S = transition dipole,
F = complex field amplitude (field = 2 F cos wt), gamma = half-width.
Internal units: eV, nm, fs, dipoles in e nm, fields in V/nm.
"""
import numpy as np
from scipy.constants import e, hbar

HB = hbar / e * 1e15              # eV fs
TO_NA = e * 1e15 * 1e9            # e/fs -> nA
A_CELL, B_BOND = 0.5, 0.2         # cell length, distance from site A to B
T1, T2, DELTA = 1.2, 0.2, 1.0     # hoppings and staggered site energy
W0, RANGE = 1.5, 0.5              # attraction W0 exp(-|r|/RANGE)
TAU = np.array([0.0, B_BOND])


class Chain:
    """Pair Hamiltonian on a ring of n cells (n odd), solved for excitons."""

    def __init__(self, n, delta=DELTA, w0=W0):
        self.n, self.length = n, n * A_CELL
        self.dk = 2 * np.pi / self.length
        k = self.dk * (np.arange(n) - n // 2)
        p1 = T1 * np.exp(1j * k * B_BOND)
        p2 = T2 * np.exp(-1j * k * (A_CELL - B_BOND))
        h = np.zeros((n, 2, 2), complex)
        h[:, 0, 0], h[:, 1, 1] = -delta, delta
        h[:, 0, 1] = p1 + p2
        h[:, 1, 0] = h[:, 0, 1].conj()
        dh = np.zeros_like(h)
        dh[:, 0, 1] = 1j * B_BOND * p1 - 1j * (A_CELL - B_BOND) * p2
        dh[:, 1, 0] = dh[:, 0, 1].conj()
        band, u = np.linalg.eigh(h)
        self.v, self.c = u[:, :, 0], u[:, :, 1]
        self.pair = band[:, 1] - band[:, 0]
        r_cv = -1j * np.einsum('ki,kij,kj->k', self.c.conj(), dh,
                               self.v) / self.pair
        self.dip_k = -r_cv
        # real-space pair amplitudes: electron on site i, hole on site j
        cells = np.arange(n) - n // 2
        rho = (cells[:, None, None] * A_CELL
               + TAU[None, :, None] - TAU[None, None, :])
        phi = (np.exp(1j * k[:, None, None, None] * rho[None])
               * self.c[:, None, :, None]
               * self.v.conj()[:, None, None, :]) / np.sqrt(n)
        self.phi, self.rho = phi.reshape(n, -1), rho.ravel()
        r_k = self.phi.conj() @ (self.rho[:, None] * self.phi.T)
        w = w0 * np.exp(-np.abs(self.rho) / RANGE)
        ham = np.diag(self.pair) - self.phi.conj() @ (w[:, None] * self.phi.T)
        self.en, self.coef = np.linalg.eigh(ham)
        self.dip = self.coef.conj().T @ self.dip_k
        self.r = self.coef.conj().T @ r_k @ self.coef

    def link(self, m):
        """Overlap of the pair state at k with that m grid points further."""
        c2, v2 = np.roll(self.c, -m, 0), np.roll(self.v, -m, 0)
        wrap = np.exp(-2j * np.pi * TAU / A_CELL)
        c2[-m:] *= wrap
        v2[-m:] *= wrap
        return (self.c.conj() * c2).sum(1) * (v2.conj() * self.v).sum(1)

    def response(self, photon, gamma, field):
        """Sum over states: current (e/fs), pair rate (1/(nm fs))."""
        psi = self.dip * field / (self.en - photon - 1j * gamma)
        rate = 2 * gamma / HB * np.abs(psi)**2 / self.length
        shift = np.real((self.r @ psi) / psi)
        return -np.sum(rate * shift), np.sum(rate)

    def full_dipole(self):
        d = np.zeros((self.n + 1, self.n + 1), complex)
        d[1:, 0], d[0, 1:] = self.dip, self.dip.conj()
        d[1:, 1:] = -self.r
        return d, np.concatenate([[0.0], self.en])

    def density_matrix_current(self, photon, gamma, field):
        """Second-order dc current Tr(J rho) and the recombination current."""
        d, en = self.full_dipole()
        w = en[:, None] - en[None, :]
        damp = np.full_like(w, 2 * gamma)
        damp[0, 1:] = damp[1:, 0] = gamma
        rho0 = np.zeros_like(d)
        rho0[0, 0] = 1
        rho1 = -field * (d @ rho0 - rho0 @ d) / (photon - w + 1j * gamma)
        both = rho1 + rho1.conj().T
        rho2 = -field * (d @ both - both @ d) / (-w + 1j * damp)
        current_op = 1j * w * d / HB
        drive = np.sum(current_op * rho2.T).real / self.length
        recomb = -np.sum(d * (damp * rho2).T).real / HB / self.length
        return drive, recomb


FIELD, GAMMA = 0.005, 0.02
chain = Chain(301)
free = Chain(301, w0=0.0)
gap = chain.pair.min()
E1, E2 = chain.en[:2]
R = chain.r.diagonal().real
assert 0 < E1 < E2 < gap - 0.02

# Berry-phase form of the exciton shift against the real-space mean
A = chain.coef[:, 0]
z1, z2 = [np.sum(A.conj() * chain.link(m) * np.roll(A, -m)) for m in (1, 2)]
R1_berry = -(8 * z1.imag - z2.imag) / (6 * chain.dk)
assert abs(R1_berry - R[0]) < 1e-4

# Independent particles: standard shift vector from phases on the k grid
d_k = free.dip_k
z = d_k.conj() * free.link(1) * np.roll(d_k, -1)
mid = -np.angle(z) / free.dk
R_k = 0.5 * (mid + np.roll(mid, 1))
mid_band, g_free = 3.14, 0.05
weight = (2 * g_free / HB * np.abs(d_k * FIELD)**2
          / ((free.pair - mid_band)**2 + g_free**2) / free.length)
I_standard = -np.sum(weight * R_k)
I_free = free.response(mid_band, g_free, FIELD)[0]
assert abs(I_free / I_standard - 1) < 1e-2

# Full density matrix, and the isolated-exciton limit, for a narrow line
narrow = 2e-4
for s in (0, 1):
    total = chain.response(chain.en[s], narrow, FIELD)[0]
    kubo, recomb = chain.density_matrix_current(chain.en[s], narrow, FIELD)
    golden = 2 * abs(chain.dip[s] * FIELD)**2 / (HB * narrow * chain.length)
    assert abs(kubo / total - 1) < 1e-2
    assert abs(total / (-golden * R[s]) - 1) < 1e-2
    assert abs(kubo + recomb) < 1e-6 * abs(kubo)

# Below the gap: exciton peak grows as 1/gamma, free-pair tail dies as gamma
peak_ratio = (chain.response(E1, narrow, FIELD)[0]
              / chain.response(E1, 10 * narrow, FIELD)[0])
tail_ratio = (free.response(E1, narrow, FIELD)[0]
              / free.response(E1, 10 * narrow, FIELD)[0])
assert abs(peak_ratio / 10 - 1) < 0.02 and abs(tail_ratio / 0.1 - 1) < 0.02

# Inversion-symmetric control: bright exciton without shift
control = Chain(101, delta=0.0)
strength = np.abs(chain.dip)**2 / chain.length
control_strength = abs(control.dip[0])**2 / control.length
R_control = control.r[0, 0].real
assert control.en[0] > 0 and control_strength > 0.1 * strength[0]
assert abs(R_control) < 1e-8

# Time propagation through a pulse; averaging over both field signs
# removes the linear dipole and leaves the rectified one
small = Chain(41)
dip_full, levels = small.full_dipole()
dval, dvec = np.linalg.eigh(dip_full)
width, f0, dt = 20.0, 0.0015, 0.02
signs = np.array([[1.0, -1.0]])
state = np.zeros((small.n + 1, 2), complex)
state[0] = 1
half = np.exp(-0.5j * levels * dt / HB)[:, None]
back = dvec.conj().T.copy()
for t in np.arange(-5 * width, 5 * width, dt) + dt / 2:
    f = f0 * np.exp(-t**2 / (2 * width**2)) * np.cos(small.en[0] * t / HB)
    kick = np.exp(1j * dval[:, None] * (f * dt / HB) * signs)
    state = half * (dvec @ (kick * (back @ (half * state))))
left = np.mean(np.sum(state.conj() * (dip_full @ state), axis=0).real)
number = abs(small.dip[0] * f0 * width * np.sqrt(2 * np.pi) / (2 * HB))**2
left_formula = -number * small.r[0, 0].real
assert abs(left / left_formula - 1) < 0.02

# Convergence with ring length, below and above the gap
shorter = Chain(201)
for photon in (E1, E2, mid_band):
    ratio = (shorter.response(photon, GAMMA, FIELD)[0]
             / chain.response(photon, GAMMA, FIELD)[0])
    assert abs(ratio - 1) < 1e-2


def show(label, value, unit, fmt='.4f'):
    print(f"{label}: {value:{fmt}} {unit}")


show("cell length a", A_CELL, "nm", '.2f')
show("distance A to B inside the cell", B_BOND, "nm", '.2f')
show("hopping t1", T1, "eV", '.2f')
show("hopping t2", T2, "eV", '.2f')
show("site energy Delta (A: -Delta, B: +Delta)", DELTA, "eV", '.2f')
show("attraction W0", W0, "eV", '.2f')
show("attraction range", RANGE, "nm", '.2f')
show("half-width gamma", GAMMA * 1e3, "meV", '.1f')
show("real field amplitude 2F", 2 * FIELD * 1e9, "V/m", '.2e')
show("cells in ring", chain.n, "", 'd')
show("quasiparticle gap", gap, "eV")
show("top of free-pair band", chain.pair.max(), "eV")
for s in (0, 1):
    tag = f"exciton {s + 1}"
    dens = np.abs(chain.coef[:, s] @ chain.phi)**2
    show(tag + " energy", chain.en[s], "eV")
    show(tag + " energy below gap", gap - chain.en[s], "eV")
    show(tag + " |d|^2/(e^2 L)", strength[s], "nm", '.4e')
    show(tag + " shift R", R[s], "nm")
    show(tag + " rms separation", np.sqrt(dens @ chain.rho**2), "nm")
    cur, rate = chain.response(chain.en[s], GAMMA, FIELD)
    own = 2 * strength[s] * FIELD**2 / (HB * GAMMA)
    kubo, recomb = chain.density_matrix_current(chain.en[s], GAMMA, FIELD)
    show(tag + " own pair rate at peak", own * 1e24, "1/(m s)", '.4e')
    show(tag + " own current at peak", -own * R[s] * TO_NA, "nA", '.4e')
    show(tag + " peak, all states", cur * TO_NA, "nA", '.4e')
    show(tag + " peak, density matrix", kubo * TO_NA, "nA", '.4e')
    show(tag + " peak, recombination", recomb * TO_NA, "nA", '.4e')
    tail = free.response(chain.en[s], GAMMA, FIELD)[0]
    show(tag + " energy, free pairs", tail * TO_NA, "nA", '.4e')
show("exciton 1 shift, Berry-phase form", R1_berry, "nm", '.6f')
show("control (Delta=0) |d|^2/(e^2 L)", control_strength, "nm", '.4e')
show("control (Delta=0) shift", R_control, "nm", '.1e')
show("photon energy above gap", mid_band, "eV", '.2f')
for g in (0.04, 0.02):
    for name, model in (("interacting", chain), ("free", free)):
        cur, rate = model.response(mid_band, g, FIELD)
        show(f"mean shift, {name}, gamma {g * 1e3:.0f} meV",
             -cur / rate, "nm")
show("pulse: excitons created (formula)", number, "", '.4e')
show("pulse: dipole left (propagation)", left, "e nm", '.4e')
show("pulse: dipole left (formula)", left_formula, "e nm", '.4e')
print("all tests passed")
```

Output:

```
cell length a: 0.50 nm
distance A to B inside the cell: 0.20 nm
hopping t1: 1.20 eV
hopping t2: 0.20 eV
site energy Delta (A: -Delta, B: +Delta): 1.00 eV
attraction W0: 1.50 eV
attraction range: 0.50 nm
half-width gamma: 20.0 meV
real field amplitude 2F: 1.00e+07 V/m
cells in ring: 301 
quasiparticle gap: 2.8284 eV
top of free-pair band: 3.4409 eV
exciton 1 energy: 1.9237 eV
exciton 1 energy below gap: 0.9048 eV
exciton 1 |d|^2/(e^2 L): 1.2398e-02 nm
exciton 1 shift R: 0.1111 nm
exciton 1 rms separation: 0.2460 nm
exciton 1 own pair rate at peak: 4.7092e+19 1/(m s)
exciton 1 own current at peak: -8.3825e-01 nA
exciton 1 peak, all states: -8.3833e-01 nA
exciton 1 peak, density matrix: -8.3832e-01 nA
exciton 1 peak, recombination: 8.3832e-01 nA
exciton 1 energy, free pairs: -2.5545e-04 nA
exciton 2 energy: 2.3909 eV
exciton 2 energy below gap: 0.4376 eV
exciton 2 |d|^2/(e^2 L): 1.7633e-05 nm
exciton 2 shift R: -0.3762 nm
exciton 2 rms separation: 0.4768 nm
exciton 2 own pair rate at peak: 6.6971e+16 1/(m s)
exciton 2 own current at peak: 4.0368e-03 nA
exciton 2 peak, all states: 1.6649e-03 nA
exciton 2 peak, density matrix: 2.0041e-03 nA
exciton 2 peak, recombination: -2.0041e-03 nA
exciton 2 energy, free pairs: -8.2322e-04 nA
exciton 1 shift, Berry-phase form: 0.111102 nm
control (Delta=0) |d|^2/(e^2 L): 2.1669e-02 nm
control (Delta=0) shift: -6.4e-16 nm
photon energy above gap: 3.14 eV
mean shift, interacting, gamma 40 meV: 0.2084 nm
mean shift, free, gamma 40 meV: 0.1156 nm
mean shift, interacting, gamma 20 meV: 0.4527 nm
mean shift, free, gamma 20 meV: 0.1165 nm
pulse: excitons created (formula): 8.2938e-04 
pulse: dipole left (propagation): -9.2120e-05 e nm
pulse: dipole left (formula): -9.2145e-05 e nm
all tests passed
```
